**Keating relaxation of random silicon–germanium supercells**

The program relaxes atomic positions and the cubic lattice constant of Si\(_{1-x}\)Ge\(_x\) cells and measures how the mean length of each bond type changes with \(x\). The rigidity parameter \(A\) is 0 for uniform Vegard scaling and 1 for bonds that keep their natural length; \(\alpha\) and \(\beta\) are the stretching and bending constants. It asserts that the energy and analytic gradient agree with a separate neighbour-search energy and its five-point differences, and that strained cells reproduce the Keating elastic constants. It also asserts that conjugate gradients and L-BFGS reach the same minimum from different starts in a 64-atom cell. For equal force constants and small mismatch, it asserts superposition for two adjacent impurities, the closed cage formula, and agreement within 0.02 between the single-impurity \(A\) and regression over random alloys. The output gives \(A=0.661\) predicted and \(0.660\pm0.002\) measured for 512-atom cells at fixed composition. With the silicon–germanium parameters, the Si–Si, Si–Ge and Ge–Ge slopes are 0.30, 0.34 and 0.39 of the Vegard slope.

## Program and output

```python
"""Keating relaxation of random Si(1-x)Ge(x) on a periodic diamond network.

Result under test: the mean length of each bond type changes with x by only
a fraction (1-A) of the Vegard slope. A is the rigidity parameter: A=0 means
uniform scaling of all bonds, A=1 means bonds that keep their natural length.
For equal force constants and small mismatch, A follows from one impurity.

Energy: sum over bonds   3 alpha/(8 d^2) (v.v - d^2)^2
      + sum over angles  3 beta/(8 da db) (va.vb + da db/3)^2
v: bond vector, d: natural length, alpha: stretching, beta: bending constant.
Lengths are in angstrom, energies in eV, force constants in eV/angstrom^2.
Species 0 is Si and species 1 is Ge. Parameters are rounded model inputs.
"""
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from scipy import constants, sparse
from scipy.optimize import minimize

GPA = constants.e * 1e30 / 1e9          # eV/angstrom^3 to GPa
ROOT3 = np.sqrt(3.0)


def parameters(lengths, alphas, betas):
    return SimpleNamespace(d=np.array(lengths), alpha=np.array(alphas),
                           beta=np.array(betas))


@lru_cache(maxsize=None)
def network(n):
    """Diamond network of n^3 cubic cells; site unit is a quarter cell edge."""
    cells = 4 * np.array(list(np.ndindex(n, n, n)))
    fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    first = (cells[:, None, :] + fcc).reshape(-1, 3)
    sites = np.vstack([first, first + 1])
    lookup = {tuple(site): i for i, site in enumerate(sites.tolist())}
    steps = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    targets = (first[:, None, :] + steps).reshape(-1, 3) % (4 * n)
    start = np.repeat(np.arange(len(first)), 4)
    end = np.array([lookup[tuple(site)] for site in targets.tolist()])
    bonds = len(start)
    groups = np.vstack([np.arange(bonds).reshape(-1, 4),
                        np.argsort(end, kind="stable").reshape(-1, 4)])
    i, j = np.triu_indices(4, 1)
    left = np.concatenate([np.arange(bonds), groups[:, i].ravel()])
    right = np.concatenate([np.arange(bonds), groups[:, j].ravel()])

    def collector(index, rows):
        return sparse.csr_matrix((np.ones(len(index)),
                                  (index, np.arange(len(index)))),
                                 shape=(rows, len(index)))
    return SimpleNamespace(
        n=n, sites=sites, atoms=len(sites), bonds=bonds, start=start, end=end,
        directions=np.tile(steps, (len(first), 1)) / ROOT3,
        left=left, right=right,
        gather_left=collector(left, bonds), gather_right=collector(right, bonds),
        to_atoms=(collector(end, len(sites)) - collector(start, len(sites))).tocsr())


class Keating:
    """Variables: 3N displacements, then t = sqrt(N)*reference*cell strain."""

    def __init__(self, n, species, par, reference=None, strain=None):
        self.net, self.species, self.par = network(n), species, par
        net = self.net
        self.reference = par.d[species].mean() if reference is None else reference
        deformation = np.eye(3) if strain is None else np.eye(3) + strain
        self.ref = self.reference * net.directions @ deformation
        self.scale = 1 / (self.reference * np.sqrt(net.atoms))

        def mixed(values):
            return (values[species[net.start]] + values[species[net.end]]) / 2
        self.natural = mixed(par.d)
        alpha, beta = mixed(par.alpha), mixed(par.beta)
        product = self.natural[net.left] * self.natural[net.right]
        constant = (beta[net.left] + beta[net.right]) / 2
        constant[:net.bonds] = alpha
        self.k = 3 * constant / (8 * product)
        self.target = -product / 3
        self.target[:net.bonds] = self.natural**2
        self.size = 3 * net.atoms + 1

    def linear(self, x):
        u = x[:-1].reshape(-1, 3)
        return (u[self.net.end] - u[self.net.start]
                + x[-1] * self.scale * self.ref)

    def dots(self, v, w):
        return np.einsum("ij,ij->i", v[self.net.left], w[self.net.right])

    def term_energies(self, x):
        v = self.ref + self.linear(x)
        return self.k * (self.dots(v, v) - self.target)**2

    def energy(self, x):
        return self.term_energies(x).sum()

    def gradient(self, x):
        v, net = self.ref + self.linear(x), self.net
        weight = (2 * self.k * (self.dots(v, v) - self.target))[:, None]
        pull = (net.gather_left @ (weight * v[net.right])
                + net.gather_right @ (weight * v[net.left]))
        return np.append((net.to_atoms @ pull).ravel(),
                         self.scale * np.sum(pull * self.ref))

    def line_step(self, x, direction):
        """First zero of the exact cubic derivative along a descent line."""
        v, w = self.ref + self.linear(x), self.linear(direction)
        c0 = self.dots(v, v) - self.target
        c1 = self.dots(v, w) + self.dots(w, v)
        c2 = self.dots(w, w)
        q0, q1 = self.k @ (c0 * c1), self.k @ (c1**2 + 2 * c0 * c2)
        q2, q3 = 3 * self.k @ (c1 * c2), 2 * self.k @ c2**2
        step = 0.0
        for _ in range(12):
            step -= ((q0 + step * (q1 + step * (q2 + step * q3)))
                     / (q1 + step * (2 * q2 + 3 * step * q3)))
        assert step > 0
        return step

    def relax(self, free=None, tolerance=1e-7, conjugate=True):
        x = np.zeros(self.size)
        free = np.ones(self.size) if free is None else free
        g = self.gradient(x) * free
        direction = -g
        for iteration in range(20000):
            if np.max(np.abs(g)) < tolerance:
                return x, iteration
            x = x + self.line_step(x, direction) * direction
            new = self.gradient(x) * free
            mix = max(0.0, new @ (new - g) / (g @ g)) if conjugate else 0.0
            direction = -new + mix * direction
            if direction @ new >= 0:
                direction = -new
            g = new
        raise AssertionError("relaxation did not converge")

    def lengths(self, x):
        return np.linalg.norm(self.ref + self.linear(x), axis=1)

    def lattice(self, x):
        return 4 * self.reference / ROOT3 * (1 + self.scale * x[-1])


def direct_energy(model, x):
    """Keating energy from positions, minimum images and a distance search."""
    unit = model.reference / ROOT3 * (1 + model.scale * x[-1])
    positions = unit * model.net.sites + x[:-1].reshape(-1, 3)
    box, par, kind = 4 * model.net.n * unit, model.par, model.species
    total = 0.0
    for i in range(len(positions)):
        sep = positions - positions[i]
        sep -= box * np.round(sep / box)
        distance = np.linalg.norm(sep, axis=1)
        near = np.flatnonzero((distance > 0.1) & (distance < 3.1))
        assert len(near) == 4
        d = (par.d[kind[i]] + par.d[kind[near]]) / 2
        alpha = (par.alpha[kind[i]] + par.alpha[kind[near]]) / 2
        beta = (par.beta[kind[i]] + par.beta[kind[near]]) / 2
        for m in range(4):
            total += (0.5 * 3 * alpha[m] / (8 * d[m]**2)
                      * (distance[near[m]]**2 - d[m]**2)**2)
            for q in range(m + 1, 4):
                dd = d[m] * d[q]
                total += (3 * (beta[m] + beta[q]) / (16 * dd)
                          * (sep[near[m]] @ sep[near[q]] + dd / 3)**2)
    return total


def random_species(n, x, rng):
    atoms = network(n).atoms
    species = np.zeros(atoms, dtype=int)
    species[rng.choice(atoms, int(round(x * atoms)), replace=False)] = 1
    return species


def impurity_rigidity(n, par, host=0):
    """A from the relaxed bonds around one substituted atom."""
    species = np.full(network(n).atoms, host)
    species[0] = 1 - host
    model = Keating(n, species, par, reference=par.d[host])
    x, _ = model.relax(tolerance=1e-8)
    change = model.lengths(x)[model.net.start == 0].mean() - par.d[host]
    return 2 * change / (par.d[1 - host] - par.d[host])


rng = np.random.default_rng(2718)
sige = parameters([2.35, 2.45], [3.0, 2.4], [0.85, 0.70])
mismatch = sige.d[1] - sige.d[0]
for name, s in (("Si", 0), ("Ge", 1)):
    print(f"{name} inputs: d = {sige.d[s]:.2f} A, alpha = {sige.alpha[s]:.2f}, "
          f"beta = {sige.beta[s]:.2f} eV/A^2")

# Energy and analytic gradient against the direct neighbour-search energy.
small = Keating(2, random_species(2, 0.5, rng), sige)
point = rng.normal(0, 0.04, small.size)
reference_energy = direct_energy(small, point)
energy_error = abs(small.energy(point) - reference_energy)
assert energy_error < 1e-10 * max(1, reference_energy)
h, errors, analytic = 0.02, [], small.gradient(point)
chosen = np.append(rng.choice(small.size - 1, 15, replace=False), small.size - 1)
for c in chosen:
    e = np.zeros(small.size)
    e[c] = h
    numeric = (8 * (direct_energy(small, point + e) - direct_energy(small, point - e))
               - direct_energy(small, point + 2 * e)
               + direct_energy(small, point - 2 * e)) / (12 * h)
    errors.append(abs(numeric - analytic[c]))
assert max(errors) < 1e-9
print(f"Force test: {small.net.atoms} atoms, {len(chosen) - 1} coordinates + cell, "
      f"step {h:.2f} A")
print(f"Largest atomic gradient component: {np.abs(analytic[:-1]).max():.3f} eV/A")
print(f"Largest gradient error: {max(errors):.1e} eV/A")

# Elastic constants of the pure Si model from strained, relaxed cells.
def strain_curvature(shape, size=1e-3):
    species = np.zeros(8, dtype=int)
    volume = (4 * sige.d[0] / ROOT3)**3
    free = np.ones(25)
    free[-1] = 0
    energies = []
    for sign in (-1, 1):
        model = Keating(1, species, sige, strain=sign * size * np.array(shape))
        x, _ = model.relax(free, tolerance=1e-11)
        energies.append(model.energy(x))
    return 2 * np.mean(energies) / (volume * size**2)


c11 = strain_curvature([[1, 0, 0], [0, 0, 0], [0, 0, 0]])
c12 = (strain_curvature(np.eye(3)) / 3 - c11) / 2
c44 = strain_curvature([[0, .5, 0], [.5, 0, 0], [0, 0, 0]])
a_si, al, be = 4 * sige.d[0] / ROOT3, sige.alpha[0], sige.beta[0]
formula = np.array([al + 3 * be, al - be, 4 * al * be / (al + be)]) / a_si
assert np.allclose([c11, c12, c44], formula, rtol=1e-4)
print(f"Si model C11, C12, C44 from strain: {c11*GPA:.1f}, {c12*GPA:.1f}, "
      f"{c44*GPA:.1f} GPa")

# The minimum and the gain from conjugate directions.
x_cg, steps_cg = small.relax()
x_sd, steps_sd = small.relax(conjugate=False)
other = minimize(small.energy, rng.normal(0, 0.05, small.size), jac=small.gradient,
                 method="L-BFGS-B",
                 options=dict(ftol=1e-15, gtol=1e-7, maxiter=5000, maxfun=10000))
assert abs(other.fun - small.energy(x_cg)) < 1e-7
assert np.max(np.abs(small.lengths(other.x) - small.lengths(x_cg))) < 1e-4
assert steps_cg < steps_sd
print(f"Iterations, {small.net.atoms} atoms, to 1e-7 eV/A: conjugate {steps_cg}, "
      f"steepest descent {steps_sd}")
print(f"Energy difference from L-BFGS: {abs(other.fun-small.energy(x_cg)):.1e} eV")

# Linear response with equal force constants and a very small mismatch.
alpha0, beta0, tiny = sige.alpha.mean(), sige.beta.mean(), 1e-3
equal = parameters([2.40, 2.40 + tiny], [alpha0] * 2, [beta0] * 2)
net = network(4)
neighbour = net.end[0]
changes = []
for members in ([0], [neighbour], [0, neighbour]):
    species = np.zeros(net.atoms, dtype=int)
    species[members] = 1
    model = Keating(4, species, equal, reference=equal.d[0])
    x, _ = model.relax(tolerance=1e-8)
    changes.append(model.lengths(x) - equal.d[0])
superposition_error = (np.max(np.abs(changes[2] - changes[0] - changes[1]))
                       / np.max(np.abs(changes[2])))
assert superposition_error < 0.01
rigidity = {n: impurity_rigidity(n, equal) for n in (3, 4, 6)}
assert abs(rigidity[4] - rigidity[6]) < 0.02
print(f"Equal-constant model: alpha = {alpha0:.3f}, beta = {beta0:.3f} eV/A^2, "
      f"mismatch {tiny:.3f} A")
print(f"Superposition error, adjacent impurities: {100*superposition_error:.3f} %")
for n, value in rigidity.items():
    print(f"Impurity A, {network(n).atoms} atoms: {value:.4f}")

regression, mean_errors = [], []
for _ in range(12):
    model = Keating(4, random_species(4, 0.5, rng), equal)
    x, _ = model.relax(tolerance=1e-8)
    length = model.lengths(x)
    regression.append(np.polyfit(model.natural - 2.40, length - 2.40, 1)[0])
    mean_errors.append(abs(length.mean() - equal.d.mean()) / tiny)
alloy_a = np.mean(regression)
alloy_se = np.std(regression, ddof=1) / np.sqrt(len(regression))
expected_a = rigidity[4] - 2 * (1 - rigidity[4]) / (net.atoms - 2)
assert abs(alloy_a - expected_a) < 0.02
assert max(mean_errors) < 0.005
print(f"Random-alloy A, {len(regression)} cells at x = 0.5: {alloy_a:.4f} "
      f"+- {alloy_se:.4f} (standard error)")
print(f"Impurity prediction at fixed composition: {expected_a:.4f}")
print(f"Largest mean-bond error from Vegard: {max(mean_errors):.1e} of mismatch")

# Only the four neighbours of one impurity may move.
species = np.zeros(net.atoms, dtype=int)
species[0] = 1
cage = Keating(4, species, equal, reference=equal.d[0])
free = np.zeros(cage.size)
for atom in net.end[net.start == 0]:
    free[3 * atom:3 * atom + 3] = 1
x, _ = cage.relax(free, tolerance=1e-9)
cage_a = 2 * (cage.lengths(x)[net.start == 0].mean() - equal.d[0]) / tiny
cage_formula = 12 * alpha0 / (16 * alpha0 + 21 * beta0)
assert abs(cage_a - cage_formula) < 0.005
print(f"Cage A: constrained relaxation {cage_a:.4f}, formula {cage_formula:.4f}")
bending = []
for factor in (0.5, 1.0, 2.0):
    par = parameters(equal.d, equal.alpha, factor * equal.beta)
    bending.append(impurity_rigidity(4, par))
    print(f"Impurity A with beta times {factor:.1f}: {bending[-1]:.4f}")
assert bending[0] > bending[1] > bending[2]

# Random SiGe cells with the full mismatch and unequal force constants.
compositions, series = [0.125, 0.25, 0.5, 0.75, 0.875], 4
records = {x: [] for x in compositions}
for content in compositions:
    for _ in range(series):
        model = Keating(4, random_species(4, content, rng), sige)
        x, count = model.relax()
        v = model.ref + model.linear(x)
        length = np.linalg.norm(v, axis=1)
        cosine = (model.dots(v, v) / (length[net.left] * length[net.right]))
        angle = np.degrees(np.arccos(cosine[net.bonds:]))
        terms = model.term_energies(x)
        records[content].append(SimpleNamespace(
            length=length, kind=model.species[net.start] + model.species[net.end],
            a=model.lattice(x), count=count, angle=angle,
            before=model.energy(np.zeros(model.size)) / net.atoms,
            after=terms.sum() / net.atoms,
            bend=terms[net.bonds:].sum() / terms.sum()))

print(f"Alloy cells: {net.atoms} atoms, {series} configurations per composition")
print("x | a (A) | Vegard a (A) | Vegard bond (A) | mean bond (A) | "
      "SiSi, SiGe, GeGe (A)")
for content in compositions:
    rows = records[content]
    length = np.concatenate([r.length for r in rows])
    kind = np.concatenate([r.kind for r in rows])
    means = [length[kind == t].mean() for t in range(3)]
    vegard = sige.d[0] + content * mismatch
    a_mean = np.mean([r.a for r in rows])
    assert means[0] < means[1] < means[2]
    assert abs(length.mean() - vegard) < 0.05 * mismatch
    print(f"{content:.3f} | {a_mean:.4f} | {4*vegard/ROOT3:.4f} | {vegard:.4f} | "
          f"{length.mean():.4f} | " + ", ".join(f"{m:.4f}" for m in means))

slopes = np.zeros((series, 3))
for s in range(series):
    for t in range(3):
        xs = np.concatenate([np.full(np.sum(records[c][s].kind == t), c)
                             for c in compositions])
        ls = np.concatenate([records[c][s].length[records[c][s].kind == t]
                             for c in compositions])
        slopes[s, t] = np.polyfit(xs, ls, 1)[0]
ratios = slopes.mean(axis=0) / mismatch
ratio_se = slopes.std(axis=0, ddof=1) / np.sqrt(series) / mismatch
ge_in_si, si_in_ge = impurity_rigidity(4, sige, 0), impurity_rigidity(4, sige, 1)
predicted = 1 - (ge_in_si + si_in_ge) / 2
assert np.all(ratios > 0) and np.all(ratios + 4 * ratio_se < 1)
assert np.all(np.abs(ratios - predicted) < 0.10)
print(f"Vegard bond slope: {mismatch:.4f} A per unit x")
for t, name in enumerate(("Si-Si", "Si-Ge", "Ge-Ge")):
    print(f"{name} slope: {slopes[:, t].mean():.4f} A per unit x; "
          f"ratio to Vegard {ratios[t]:.3f} +- {ratio_se[t]:.3f}")
print(f"Impurity A: Ge in Si {ge_in_si:.4f}, Si in Ge {si_in_ge:.4f}")
print(f"Slope ratio estimated from mean impurity A: {predicted:.3f}")

half = records[0.5]
length = np.concatenate([r.length for r in half])
kind = np.concatenate([r.kind for r in half])
for t, name in enumerate(("Si-Si", "Si-Ge", "Ge-Ge")):
    print(f"x = 0.5, {name} standard deviation: {length[kind == t].std():.4f} A")
angles = np.concatenate([r.angle for r in half])
ideal_angle = np.degrees(np.arccos(-1 / 3))
angle_rms = np.sqrt(np.mean((angles - ideal_angle)**2))
print(f"x = 0.5, rms angle deviation from {ideal_angle:.2f} deg: {angle_rms:.3f} deg")
before, after = np.mean([r.before for r in half]), np.mean([r.after for r in half])
assert after < before
print(f"x = 0.5, energy before and after: {1000*before:.3f}, {1000*after:.3f} meV/atom")
print(f"x = 0.5, bending share of relaxed energy: {np.mean([r.bend for r in half]):.3f}")
print(f"x = 0.5, mean conjugate-gradient iterations: {np.mean([r.count for r in half]):.1f}")
print("checks complete")
```

Running it gives:

```
Si inputs: d = 2.35 A, alpha = 3.00, beta = 0.85 eV/A^2
Ge inputs: d = 2.45 A, alpha = 2.40, beta = 0.70 eV/A^2
Force test: 64 atoms, 15 coordinates + cell, step 0.02 A
Largest atomic gradient component: 2.190 eV/A
Largest gradient error: 7.8e-14 eV/A
Si model C11, C12, C44 from strain: 163.8, 63.5, 78.2 GPa
Iterations, 64 atoms, to 1e-7 eV/A: conjugate 23, steepest descent 63
Energy difference from L-BFGS: 2.1e-15 eV
Equal-constant model: alpha = 2.700, beta = 0.775 eV/A^2, mismatch 0.001 A
Superposition error, adjacent impurities: 0.003 %
Impurity A, 216 atoms: 0.6653
Impurity A, 512 atoms: 0.6626
Impurity A, 1728 atoms: 0.6611
Random-alloy A, 12 cells at x = 0.5: 0.6604 +- 0.0018 (standard error)
Impurity prediction at fixed composition: 0.6613
Largest mean-bond error from Vegard: 2.1e-05 of mismatch
Cage A: constrained relaxation 0.5448, formula 0.5448
Impurity A with beta times 0.5: 0.7838
Impurity A with beta times 1.0: 0.6626
Impurity A with beta times 2.0: 0.5251
Alloy cells: 512 atoms, 4 configurations per composition
x | a (A) | Vegard a (A) | Vegard bond (A) | mean bond (A) | SiSi, SiGe, GeGe (A)
0.125 | 5.4545 | 5.4560 | 2.3625 | 2.3620 | 2.3539, 2.3865, 2.4167
0.250 | 5.4823 | 5.4848 | 2.3750 | 2.3741 | 2.3579, 2.3906, 2.4210
0.500 | 5.5391 | 5.5426 | 2.4000 | 2.3988 | 2.3655, 2.3995, 2.4305
0.750 | 5.5978 | 5.6003 | 2.4250 | 2.4241 | 2.3726, 2.4077, 2.4408
0.875 | 5.6277 | 5.6292 | 2.4375 | 2.4370 | 2.3758, 2.4117, 2.4454
Vegard bond slope: 0.1000 A per unit x
Si-Si slope: 0.0304 A per unit x; ratio to Vegard 0.304 +- 0.003
Si-Ge slope: 0.0338 A per unit x; ratio to Vegard 0.338 +- 0.001
Ge-Ge slope: 0.0393 A per unit x; ratio to Vegard 0.393 +- 0.005
Impurity A: Ge in Si 0.6415, Si in Ge 0.6848
Slope ratio estimated from mean impurity A: 0.337
x = 0.5, Si-Si standard deviation: 0.0059 A
x = 0.5, Si-Ge standard deviation: 0.0060 A
x = 0.5, Ge-Ge standard deviation: 0.0062 A
x = 0.5, rms angle deviation from 109.47 deg: 0.911 deg
x = 0.5, energy before and after: 11.101, 4.192 meV/atom
x = 0.5, bending share of relaxed energy: 0.634
x = 0.5, mean conjugate-gradient iterations: 40.8
checks complete
```
